# Mass gains per aluminium in trimethylaluminium–water deposition, and their inversion: test program

```python
"""
Result under test: in steady growth of pure Al2O3 (no hydroxyls or methyls
buried in the film) from trimethylaluminium (TMA) and
water, the mass gains per deposited Al atom are
    A = M - m*x          (TMA half-cycle,   about 72 - 16x Da)
    B = m*x - (M - F)    (water half-cycle, about 16x - 21 Da)
x: mean number of hydroxyls consumed (methanes released) per TMA
M, m, W, F: masses of Al(CH3)3, CH4, H2O and AlO1.5 in daltons
The formulas are compared with an event-by-event surface simulation whose
masses come only from an inventory of atoms, and with linear element balances.
"""
import random
import numpy as np
from scipy.constants import atomic_mass
from pyscf.data.elements import MASSES

# Atom order in every composition vector: Al, O, C, H
ATOM_MASS = np.array([MASSES[13], MASSES[8], MASSES[6], MASSES[1]])
TMA = np.array([1, 0, 3, 9])
WATER = np.array([0, 1, 0, 2])
METHANE = np.array([0, 0, 1, 4])
M = float(ATOM_MASS @ TMA)
m = float(ATOM_MASS @ METHANE)
W = float(ATOM_MASS @ WATER)
F = float(ATOM_MASS @ np.array([1, 1.5, 0, 0]))


def gain_tma(x):
    return M - m * x


def gain_water(x):
    return m * x - (M - F)


def infer_x(signal_a, signal_b):
    """x from two microbalance signals with a common unknown scale."""
    return (M - F * signal_a / (signal_a + signal_b)) / m


AREA = 1000  # simulated surface area in nm^2


def simulate(start_oh, target_oh, methyl_limit, weights=(0, 1, 1, 1),
             early_water=0.0, cycles=6, seed=1):
    """Densities per nm^2. target_oh=None switches hydroxyl relaxation off.
    weights: relative odds that a TMA attacks 0, 1, 2 or 3 hydroxyls.
    early_water: waters per nm^2 released in the TMA half-cycle."""
    rng = random.Random(seed)
    oh = round(start_oh * AREA)
    limit = round(methyl_limit * AREA)
    atoms = np.zeros(4, dtype=int)
    records = []
    for _ in range(cycles):
        before = atoms.copy()
        n_early = round(early_water * AREA)
        atoms = atoms - n_early * WATER
        oh -= 2 * n_early
        methyl = n_al = consumed = methane_a = methane_b = 0
        while True:
            n = min(rng.choices((0, 1, 2, 3), weights)[0], oh)
            if methyl + 3 - n > limit:
                break
            atoms = atoms + TMA - n * METHANE
            oh -= n
            methyl += 3 - n
            n_al += 1
            consumed += n
            methane_a += n
        middle = atoms.copy()
        while methyl > 0:                     # ligand exchange
            atoms = atoms + WATER - METHANE
            methyl -= 1
            oh += 1
            methane_b += 1
        if target_oh is not None:             # hydroxyl relaxation
            target = round(target_oh * AREA)
            while oh > target + 1:            # condensation
                atoms = atoms - WATER
                oh -= 2
            while oh < target - 1:            # opening of an oxygen bridge
                atoms = atoms + WATER
                oh += 2
        records.append(dict(
            x=consumed / n_al, n_al=n_al / AREA,
            A=float(ATOM_MASS @ (middle - before)) / n_al,
            B=float(ATOM_MASS @ (atoms - middle)) / n_al,
            film=(atoms - before) / n_al,
            water=(atoms - middle)[1] / n_al,
            methane_share=methane_a / (methane_a + methane_b)))
    return records


def late_mean(records, key):
    return np.mean([r[key] for r in records[2:]], axis=0)


# Steady growth at three hydroxyl coverages, with all hydroxyls consumed
METHYL = 5.0
steady = {}
for hydroxyl in (3.0, 6.0, 8.0):
    run = simulate(hydroxyl, hydroxyl, METHYL)
    s = {key: late_mean(run, key) for key in run[0]}
    steady[hydroxyl] = s
    assert abs(s["A"] - gain_tma(s["x"])) < 1e-8
    assert abs(s["B"] - gain_water(s["x"])) < 0.01   # one odd OH allowed
    assert np.allclose(s["film"], [1, 1.5, 0, 0], atol=1e-3)
    assert abs(s["water"] - 1.5) < 1e-3
    assert abs(s["methane_share"] - s["x"] / 3) < 1e-8
    assert abs(s["x"] - 3 * hydroxyl / (hydroxyl + METHYL)) < 3e-3
    assert abs(s["n_al"] - (hydroxyl + METHYL) / 3) < 3e-3
    assert abs(infer_x(0.7 * s["A"], 0.7 * s["B"]) - s["x"]) < 1e-3
assert steady[3.0]["B"] < 0 < steady[6.0]["B"]

# Hydroxyls left unreacted but not buried: mass formulas survive,
# coverage formula fails
run = simulate(6.0, 6.0, METHYL, weights=(0, 8, 2, 0))
left = {key: late_mean(run, key) for key in run[0]}
assert abs(left["A"] - gain_tma(left["x"])) < 1e-8
assert abs(left["B"] - gain_water(left["x"])) < 0.01
assert abs(left["x"] - 18 / 11) > 0.3

# Rising coverage: the water gain contains half a water per added hydroxyl
first = simulate(3.0, 6.0, METHYL, cycles=1)[0]
excess = first["B"] - gain_water(first["x"])
excess_formula = W * (6.0 - 3.0) / (2 * first["n_al"])
assert abs(excess - excess_formula) < 0.01 and excess > 5

# No hydroxyl relaxation: pure ligand exchange drives x to 3/2 here, because
# TMA consumes every hydroxyl in each cycle of this run
free = simulate(8.0, None, METHYL)
assert abs(free[0]["B"] - (3 - free[0]["x"]) * (W - m)) < 1e-8
assert abs(free[0]["B"] - gain_water(free[0]["x"])) > 1
free_x = late_mean(free, "x")
assert abs(free_x - 1.5) < 3e-3

# Water released in the TMA half-cycle biases the inferred x
EARLY = 0.3
run = simulate(6.0, 6.0, METHYL, early_water=EARLY)
early = {key: late_mean(run, key) for key in run[0]}
early_per_al = EARLY / early["n_al"]
assert abs(early["A"] - (gain_tma(early["x"]) - W * early_per_al)) < 0.01
assert abs(early["B"] - (gain_water(early["x"]) + W * early_per_al)) < 0.01
early_apparent = infer_x(early["A"], early["B"])
assert abs(early_apparent - early["x"] - W * early_per_al / m) < 1e-3


def cycle_mass_from_balance(h, c):
    """Solve TMA + a H2O = AlO_(3-h-c)/2 (OH)_h (CH3)_c + b CH4."""
    film = np.array([1, (3 - h - c) / 2 + h, c, h + 3 * c])
    matrix = np.column_stack([WATER, -METHANE]).astype(float)
    coeff = np.linalg.lstsq(matrix, film - TMA, rcond=None)[0]
    assert np.allclose(matrix @ coeff, film - TMA, atol=1e-10)
    return float(ATOM_MASS @ film), coeff


for h, c in ((0, 0), (0.1, 0), (0, 0.1), (0.3, 0.2)):
    mass, coeff = cycle_mass_from_balance(h, c)
    assert abs(mass - (F + W * h / 2 + (m - W / 2) * c)) < 1e-9
    # water half-cycle by explicit counting of species, at x = 1.7
    b_count = coeff[0] * W - (coeff[1] - 1.7) * m
    b_formula = gain_water(1.7) + W * h / 2 + (m - W / 2) * c
    assert abs(b_count - b_formula) < 1e-9

# Worked example with round model coverages
H_EX, C_EX = 6.0, 5.0
x_ex = 3 * H_EX / (H_EX + C_EX)
n_ex = (H_EX + C_EX) / 3
a_ex, b_ex = gain_tma(x_ex), gain_water(x_ex)
to_ng = n_ex * 1e14 * atomic_mass * 1e12   # Da per Al -> ng/cm^2
a_ng, b_ng = a_ex * to_ng, b_ex * to_ng
ratio = a_ex / b_ex
slope = -m * F / b_ex**2
step = 1e-5
numeric = (gain_tma(x_ex + step) / gain_water(x_ex + step)
           - gain_tma(x_ex - step) / gain_water(x_ex - step)) / (2 * step)
assert abs(numeric / slope - 1) < 1e-6
SHIFT = 0.5
x_shift = infer_x(a_ng - SHIFT, b_ng + SHIFT)
assert abs(x_shift - x_ex - SHIFT / (to_ng * m)) < 1e-10
H_KEPT = 0.1
mass_h, _ = cycle_mass_from_balance(H_KEPT, 0)
x_h = infer_x(a_ex, mass_h - a_ex)

print(f"Mass of Al(CH3)3, M = {M:.3f} Da")
print(f"Mass of CH4, m = {m:.3f} Da")
print(f"Mass of H2O, W = {W:.3f} Da")
print(f"Mass of AlO1.5, F = {F:.3f} Da")
print(f"Constant M - F = {M - F:.3f} Da")
print(f"x at zero water gain = {(M - F) / m:.4f}")
for x in (1.0, 1.5, 2.0):
    print(f"x = {x:.1f}: A = {gain_tma(x):.2f} Da, "
          f"B = {gain_water(x):.2f} Da, A/B = "
          f"{gain_tma(x) / gain_water(x):.2f}")
print("Simulation, steady growth, methyl limit 5 per nm^2:")
for hydroxyl, s in steady.items():
    print(f"  OH = {hydroxyl:.0f} per nm^2: x = {s['x']:.3f}, "
          f"A = {s['A']:.2f} Da, B = {s['B']:.2f} Da, "
          f"water/Al = {s['water']:.3f}, O/Al = {s['film'][1]:.3f}")
print(f"Unreacted OH case: x = {left['x']:.3f}, "
      f"A = {left['A']:.2f} Da, B = {left['B']:.2f} Da")
print(f"OH rising 3 to 6 per nm^2: x = {first['x']:.3f}, "
      f"B = {first['B']:.2f} Da, excess over steady formula = "
      f"{excess:.2f} Da")
print(f"No OH relaxation: first x = {free[0]['x']:.3f}, "
      f"first B = {free[0]['B']:.2f} Da, late x = {free_x:.3f}")
print(f"Early water loss {EARLY:.1f} per nm^2 = {early_per_al:.4f} per Al: "
      f"true x = {early['x']:.3f}, apparent x = {early_apparent:.3f}")
print(f"Example input: OH = {H_EX:.0f}, CH3 limit = {C_EX:.0f} per nm^2")
print(f"Example x = {x_ex:.4f}")
print(f"Example Al density = {n_ex:.4f} per nm^2 per cycle")
print(f"Example A = {a_ex:.2f} Da, B = {b_ex:.2f} Da, "
      f"A + B = {a_ex + b_ex:.2f} Da")
print(f"Rounded formulas: A = {72 - 16 * x_ex:.2f} Da, "
      f"B = {16 * x_ex - 21:.2f} Da")
print(f"Conversion: 1 Da per Al = {to_ng:.4f} ng/cm^2")
print(f"Example A = {a_ng:.2f} ng/cm^2, B = {b_ng:.2f} ng/cm^2, "
      f"sum = {a_ng + b_ng:.2f} ng/cm^2")
print(f"Example ratio A/B = {ratio:.2f}, d(A/B)/dx = {slope:.1f}")
print(f"Example fraction A/(A+B) = {a_ex / (a_ex + b_ex):.4f}")
print(f"x recovered from the two gains = {infer_x(a_ng, b_ng):.4f}")
print(f"Methane share of TMA half-cycle = {x_ex / 3:.4f}")
print(f"Net bridge-opening water per Al = {x_ex - 1.5:.4f}")
print(f"Ligand-exchange part of B = {(3 - x_ex) * (W - m):.2f} Da, "
      f"bridge-opening part = {(x_ex - 1.5) * W:.2f} Da")
print(f"{SHIFT:.1f} ng/cm^2 moved from A to B: apparent x = {x_shift:.4f}, "
      f"ratio = {(a_ng - SHIFT) / (b_ng + SHIFT):.2f}")
print(f"Retained H = {H_KEPT:.1f} per Al: cycle mass = {mass_h:.2f} Da, "
      f"B = {mass_h - a_ex:.2f} Da, apparent x = {x_h:.4f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Mass of Al(CH3)3, M = 72.087 Da
Mass of CH4, m = 16.043 Da
Mass of H2O, W = 18.015 Da
Mass of AlO1.5, F = 50.980 Da
Constant M - F = 21.107 Da
x at zero water gain = 1.3156
x = 1.0: A = 56.04 Da, B = -5.06 Da, A/B = -11.07
x = 1.5: A = 48.02 Da, B = 2.96 Da, A/B = 16.23
x = 2.0: A = 40.00 Da, B = 10.98 Da, A/B = 3.64
Simulation, steady growth, methyl limit 5 per nm^2:
  OH = 3 per nm^2: x = 1.125, A = 54.03 Da, B = -3.05 Da, water/Al = 1.500, O/Al = 1.500
  OH = 6 per nm^2: x = 1.637, A = 45.83 Da, B = 5.15 Da, water/Al = 1.500, O/Al = 1.500
  OH = 8 per nm^2: x = 1.846, A = 42.47 Da, B = 8.51 Da, water/Al = 1.500, O/Al = 1.500
Unreacted OH case: x = 1.199, A = 52.85 Da, B = -1.87 Da
OH rising 3 to 6 per nm^2: x = 1.125, B = 7.08 Da, excess over steady formula = 10.14 Da
No OH relaxation: first x = 1.846, first B = 2.28 Da, late x = 1.500
Early water loss 0.3 per nm^2 = 0.0866 per Al: true x = 1.558, apparent x = 1.655
Example input: OH = 6, CH3 limit = 5 per nm^2
Example x = 1.6364
Example Al density = 3.6667 per nm^2 per cycle
Example A = 45.83 Da, B = 5.15 Da, A + B = 50.98 Da
Rounded formulas: A = 45.82 Da, B = 5.18 Da
Conversion: 1 Da per Al = 0.6089 ng/cm^2
Example A = 27.91 ng/cm^2, B = 3.13 ng/cm^2, sum = 31.04 ng/cm^2
Example ratio A/B = 8.91, d(A/B)/dx = -30.9
Example fraction A/(A+B) = 0.8991
x recovered from the two gains = 1.6364
Methane share of TMA half-cycle = 0.5455
Net bridge-opening water per Al = 0.1364
Ligand-exchange part of B = 2.69 Da, bridge-opening part = 2.46 Da
0.5 ng/cm^2 moved from A to B: apparent x = 1.6876, ratio = 7.54
Retained H = 0.1 per Al: cycle mass = 51.88 Da, B = 6.05 Da, apparent x = 1.6860
ALL CHECKS PASSED
```
